# Surface Dilatation Above a Thin Buried Misfitting Disc, Derived Two Ways: a numerical check

```python
"""
Result under test: a thin misfitting disc buried in an isotropic half-space
gives, on its axis at the free surface, the in-plane dilatation
    D = exx + eyy = 2 (1 + nu) eps t R^2 / (R^2 + h^2)^(3/2).
R: disc radius, t: thickness, h: depth of the mid-plane, eps: misfit strain
(equal along all axes), nu: Poisson ratio. The solid fills z >= 0.
Lengths are in nm and elastic constants in GPa.
"""
import numpy as np
import sympy as sp
from scipy.optimize import minimize_scalar

# ---------- point source below a free surface, unit source strength ----------
x, y, z, d, nu_s = sp.symbols("x y z d nu", real=True)
axes = (x, y, z)
inv_source = 1 / sp.sqrt(x**2 + y**2 + (z - d)**2)
inv_image = 1 / sp.sqrt(x**2 + y**2 + (z + d)**2)
image_z = sp.diff(inv_image, z)
u = [-sp.diff(inv_source, q) - (3 - 4*nu_s)*sp.diff(inv_image, q)
     - 2*z*sp.diff(image_z, q) for q in axes]
u[2] += 2*(3 - 4*nu_s)*image_z
strain = [[(sp.diff(u[i], axes[j]) + sp.diff(u[j], axes[i]))/2
           for j in range(3)] for i in range(3)]
trace = strain[0][0] + strain[1][1] + strain[2][2]
stress = [[2*strain[i][j] + (2*nu_s/(1 - 2*nu_s)*trace if i == j else 0)
           for j in range(3)] for i in range(3)]      # in units of shear modulus
force = [sum(sp.diff(stress[i][j], axes[j]) for j in range(3)) for i in range(3)]
args = (x, y, z, d, nu_s)
force_f = sp.lambdify(args, force, "numpy")
traction_f = sp.lambdify(args, [stress[i][2] for i in range(3)], "numpy")
u_f = sp.lambdify(args, u, "numpy")
inplane_f = sp.lambdify(args, strain[0][0] + strain[1][1], "numpy")
total_f = sp.lambdify(args, trace, "numpy")

for nu_test in (0.1, 0.37):
    assert np.max(np.abs(force_f(0.7, -0.4, 0.9, 1.5, nu_test))) < 1e-10
    assert np.max(np.abs(traction_f(0.7, -0.4, 0.0, 1.5, nu_test))) < 1e-10
    rho3 = (0.7**2 + 0.4**2 + 1.5**2)**1.5
    free = np.array([0.7, -0.4, -1.5])/rho3           # infinite-solid field
    surf = np.array(u_f(0.7, -0.4, 0.0, 1.5, nu_test))
    assert np.allclose(surf/free, 4*(1 - nu_test), rtol=1e-10)

# ---------- disc as an explicit sum of point sources ----------
nodes, weights = np.polynomial.legendre.leggauss(80)
angles = 2*np.pi*(np.arange(96) + 0.5)/96


def disc_sum(a, R, h, nu, eps, t, kernel=inplane_f):
    """Surface dilatation at lateral distance a, summed over the disc."""
    r = (0.5*R*(nodes + 1))[:, None]
    w = (0.5*R*weights)[:, None]*r*2*np.pi/len(angles)
    field = kernel(a - r*np.cos(angles), -r*np.sin(angles), 0.0, h, nu)
    return eps*t*(1 + nu)/(4*np.pi*(1 - nu))*np.sum(w*field)


def disc_law(R, h, nu, eps, t):
    return 2*(1 + nu)*eps*t*R**2/(R**2 + h**2)**1.5


# ---------- cubic half-space by plane waves and reciprocity ----------
def cubic_tensor(c11, c12, c44):
    I = np.eye(3)
    C = c12*np.einsum("ij,kl->ijkl", I, I)
    C += c44*(np.einsum("ik,jl->ijkl", I, I) + np.einsum("il,jk->ijkl", I, I))
    for i in range(3):
        C[i, i, i, i] += c11 - c12 - 2*c44
    return C


def cubic_disc(host, dot, R, h, eps, t, n_dir=120):
    """On-axis D for a cubic host with a (001) surface. A thin dot with its own
    constants takes in-plane strain and normal stress from the host."""
    C = cubic_tensor(*host)
    normal = np.array([0.0, 0.0, 1.0])
    d11, d12 = dot[0], dot[1]
    biaxial = d11 + d12 - 2*d12**2/d11
    total = 0.0
    for th in 2*np.pi*(np.arange(n_dir) + 0.37)/n_dir:
        m = np.array([np.cos(th), np.sin(th), 0.0])
        mm = np.einsum("j,ijkl,l->ik", m, C, m)
        mz = np.einsum("j,ijkl,l->ik", m, C, normal)
        zz = np.einsum("j,ijkl,l->ik", normal, C, normal)
        zz_inv = np.linalg.inv(zz)
        big = np.block([[np.zeros((3, 3)), np.eye(3)],
                        [zz_inv @ mm, 1j*zz_inv @ (mz + mz.T)]])
        lam, vec = np.linalg.eig(big)
        keep = lam.real > 0                           # decay into the solid
        assert keep.sum() == 3
        lam, v = lam[keep], vec[:3, keep]
        tractions = 1j*mz.T @ v - (zz @ v)*lam
        amp = np.linalg.solve(tractions, -m.astype(complex))
        e_par = 1j*(m @ v)
        s_zz = tractions[2]
        work = amp*((1 + 2*d12/d11)*s_zz + biaxial*e_par)
        total += np.sum(-1j*work*R**2/(R**2 + (lam*h)**2)**1.5)
    total /= n_dir
    assert abs(total.imag) < 1e-8*abs(total.real)
    return eps*t*total.real


def voigt_nu(c11, c12, c44):
    bulk = (c11 + 2*c12)/3
    shear = (c11 - c12 + 3*c44)/5
    return (3*bulk - 2*shear)/(2*(3*bulk + shear))


# ---------- example inputs: rough typical values, InAs-like dot in GaAs -------
R, t, h, eps = 10.0, 3.0, 15.0, 0.07
gaas = (120.0, 54.0, 60.0)
inas = (83.0, 45.0, 40.0)
nu = voigt_nu(*gaas)
D = disc_law(R, h, nu, eps, t)
to_total = (1 - 2*nu)/(1 - nu)

# ---------- tests of the law ----------
for R_test in (2.0, 10.0, 40.0, 300.0):
    for nu_test in (0.1, nu, 0.4):
        law = disc_law(R_test, h, nu_test, eps, t)
        assert np.isclose(disc_sum(0, R_test, h, nu_test, eps, t), law, rtol=1e-7)
        full = disc_sum(0, R_test, h, nu_test, eps, t, total_f)
        assert np.isclose(full, law*(1 - 2*nu_test)/(1 - nu_test), rtol=1e-7)

# absolute prefactor: plane waves in a crystal 0.1 % away from isotropy
# (exact isotropy makes the modes coincide), hence a tolerance of 0.3 %
for c12_test in (30.0, 54.0):
    near_iso = (120.0, c12_test, 0.5*(120.0 - c12_test)*1.001)
    wave = cubic_disc(near_iso, near_iso, R, h, eps, t)
    assert np.isclose(wave, disc_law(R, h, voigt_nu(*near_iso), eps, t), rtol=3e-3)

# best radius at fixed depth and thickness
best = minimize_scalar(lambda q: -disc_sum(0, q, h, nu, eps, t),
                       bounds=(0.5*h, 4*h), method="bounded",
                       options={"xatol": 1e-7})
R_best = best.x
assert np.isclose(R_best, np.sqrt(2)*h, rtol=1e-4)

# curvature across the axis, and the change from maximum to minimum at R = 2h (isotropic host)
step = 0.01*h
for ratio in (0.6, 1.0, 3.0):
    q = ratio*h
    centre = disc_sum(0, q, h, nu, eps, t)
    curv = 2*(disc_sum(step, q, h, nu, eps, t) - centre)/step**2
    law = -3*(1 + nu)*eps*t*q**2*(4*h**2 - q**2)/(q**2 + h**2)**3.5
    assert np.isclose(curv, law, rtol=3e-3)           # finite-step error
scan = np.arange(0, 5*h, 0.02*h)


def peak(q):
    values = np.array([disc_sum(a, q, h, nu, eps, t) for a in scan])
    return scan[values.argmax()], values.max()


assert peak(R)[0] == 0 and peak(1.9*h)[0] == 0 and peak(2.1*h)[0] > 0
R_wide = 3*h
a_wide, D_wide = peak(R_wide)
D_wide_axis = disc_law(R_wide, h, nu, eps, t)

# finite thickness: sum of thin slices against the closed form
top, bottom = h - t/2, h + t/2
D_thick = 2*(1 + nu)*eps*(bottom/np.hypot(R, bottom) - top/np.hypot(R, top))
xs, ws = np.polynomial.legendre.leggauss(12)
slices = sum(0.5*w*disc_sum(0, R, h + 0.5*t*s, nu, eps, t) for s, w in zip(xs, ws))
assert np.isclose(slices, D_thick, rtol=1e-8)

# crystal corrections
D_cubic = cubic_disc(gaas, gaas, R, h, eps, t)
D_soft = cubic_disc(gaas, inas, R, h, eps, t)
assert np.isclose(D_cubic, cubic_disc(gaas, gaas, R, h, eps, t, 240), rtol=1e-6)

# ---------- output ----------
print("INPUTS (rough typical values, InAs-like disc in GaAs)")
print(f"radius R = {R:.1f} nm, thickness t = {t:.1f} nm, depth h = {h:.1f} nm")
print(f"misfit strain = {eps:.3f}")
print("GaAs C11, C12, C44 = %.0f, %.0f, %.0f GPa" % gaas)
print("InAs C11, C12 = %.0f, %.0f GPa" % inas[:2])
print(f"Poisson ratio, Voigt average of GaAs = {nu:.4f}")
print("RESULT ON THE AXIS (isotropic host)")
print(f"surface factor 4(1-nu) = {4*(1 - nu):.4f}")
print(f"prefactor 2(1+nu) = {2*(1 + nu):.4f}")
print(f"R^2/(R^2+h^2)^(3/2) = {R**2/(R**2 + h**2)**1.5:.6f} 1/nm")
print(f"in-plane dilatation D, law = {100*D:.4f} %")
print(f"in-plane dilatation D, sum = {100*disc_sum(0, R, h, nu, eps, t):.4f} %")
print(f"full/in-plane ratio = {to_total:.4f}")
print(f"full dilatation = {100*D*to_total:.4f} %")
print(f"strain along each in-plane axis D/2 = {100*D/2:.4f} %")
print(f"misfit left for next layer = {100*(eps - D/2):.3f} %")
print(f"single point source of same volume: D = {100*2*(1+nu)*eps*t*R**2/h**3:.4f} %")
print("DEPENDENCE ON DEPTH IN AN ISOTROPIC HOST (R = 10 nm)")
for q in (10.0, 15.0, 20.0, 30.0, 50.0):
    print(f"h = {q:.0f} nm: D = {100*disc_law(R, q, nu, eps, t):.4f} %")
print("DEPENDENCE ON RADIUS IN AN ISOTROPIC HOST (h = 15 nm)")
for q in (5.0, 10.0, 20.0, 40.0, 300.0):
    print(f"R = {q:.0f} nm: D = {100*disc_law(q, h, nu, eps, t):.4f} %")
print(f"best radius, numerical search = {R_best:.3f} nm")
print(f"D at best radius = {-100*best.fun:.4f} %")
print("WIDE DISC IN AN ISOTROPIC HOST")
print(f"radius at which axis stops being the maximum in an isotropic host, 2h = {2*h:.1f} nm")
print(f"R = {R_wide:.0f} nm: D on axis = {100*D_wide_axis:.4f} %")
print(f"R = {R_wide:.0f} nm: largest D = {100*D_wide:.4f} % at {a_wide:.1f} nm off axis")
print("NEGLECTED EFFECTS (for this radius and depth only)")
print(f"finite thickness: D = {100*D_thick:.4f} %, change {100*(D_thick/D - 1):+.2f} %")
print(f"cubic GaAs (shift varies strongly with disc radius): D = {100*D_cubic:.4f} %, change {100*(D_cubic/D - 1):+.1f} %")
print(f"cubic GaAs, soft InAs dot, thin-disc limit (too high at this thickness): D = {100*D_soft:.4f} %")
print(f"change from soft dot alone, thin-disc limit (too high at this thickness) = {100*(D_soft/D_cubic - 1):+.1f} %")
print(f"change from both together, thin-disc limit (too high at this thickness) = {100*(D_soft/D - 1):+.1f} %")
print("tests ok")
```

Printed output:

```
INPUTS (rough typical values, InAs-like disc in GaAs)
radius R = 10.0 nm, thickness t = 3.0 nm, depth h = 15.0 nm
misfit strain = 0.070
GaAs C11, C12, C44 = 120, 54, 60 GPa
InAs C11, C12 = 83, 45 GPa
Poisson ratio, Voigt average of GaAs = 0.2338
RESULT ON THE AXIS (isotropic host)
surface factor 4(1-nu) = 3.0649
prefactor 2(1+nu) = 2.4675
R^2/(R^2+h^2)^(3/2) = 0.017068 1/nm
in-plane dilatation D, law = 0.8844 %
in-plane dilatation D, sum = 0.8844 %
full/in-plane ratio = 0.6949
full dilatation = 0.6146 %
strain along each in-plane axis D/2 = 0.4422 %
misfit left for next layer = 6.558 %
single point source of same volume: D = 1.5354 %
DEPENDENCE ON DEPTH IN AN ISOTROPIC HOST (R = 10 nm)
h = 10 nm: D = 1.8320 %
h = 15 nm: D = 0.8844 %
h = 20 nm: D = 0.4635 %
h = 30 nm: D = 0.1639 %
h = 50 nm: D = 0.0391 %
DEPENDENCE ON RADIUS IN AN ISOTROPIC HOST (h = 15 nm)
R = 5 nm: D = 0.3277 %
R = 10 nm: D = 0.8844 %
R = 20 nm: D = 1.3265 %
R = 40 nm: D = 1.0634 %
R = 300 nm: D = 0.1721 %
best radius, numerical search = 21.213 nm
D at best radius = 1.3297 %
WIDE DISC IN AN ISOTROPIC HOST
radius at which axis stops being the maximum in an isotropic host, 2h = 30.0 nm
R = 45 nm: D on axis = 0.9832 %
R = 45 nm: largest D = 1.0606 % at 26.7 nm off axis
NEGLECTED EFFECTS (for this radius and depth only)
finite thickness: D = 0.8920 %, change +0.85 %
cubic GaAs (shift varies strongly with disc radius): D = 0.9078 %, change +2.6 %
cubic GaAs, soft InAs dot, thin-disc limit (too high at this thickness): D = 1.2102 %
change from soft dot alone, thin-disc limit (too high at this thickness) = +33.3 %
change from both together, thin-disc limit (too high at this thickness) = +36.8 %
tests ok
```
